# Capillary Restoring Force and Natural Frequency of Flip-Chip Self-Alignment: a program that tests the result

```python
"""Lateral stiffness and natural frequency of a chip floating on liquid joints.

Result under test: a pinned axisymmetric joint with profile R(z), gap h and
surface tension gamma has, for a small lateral pad offset x, the energy
E(0) + k x^2/2 with
    k = pi gamma / integral_0^h (1 + R'^2)^(3/2) / R dz,
and a chip of mass M on N joints oscillates at sqrt(N k / M) / (2 pi).
The reference is a three-dimensional area minimisation at fixed volume.
Inside the solver lengths are in pad radii a and energies in gamma a^2.
Axial tension T = dE/dh is positive when a joint pulls the pads together.
"""
import numpy as np
from numpy.polynomial import Legendre
from numpy.polynomial import polynomial as poly
from scipy.constants import g
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

# Surface: x = offset*z/h + r cos(theta), y = r sin(theta), r = 1 at both pads.
N_AXIAL, N_ANGULAR, N_Z, N_THETA = 14, 5, 28, 12
zeta, weight_z = np.polynomial.legendre.leggauss(N_Z)
theta = (np.arange(N_THETA) + 0.5) * np.pi / N_THETA
Z, TH = [grid.ravel() for grid in np.meshgrid(zeta, theta, indexing="ij")]
WEIGHT = np.repeat(weight_z, N_THETA) * 2 * np.pi / N_THETA
COS, SIN = np.cos(TH), np.sin(TH)


def axial_basis(points):
    values, slopes = [], []
    for n in range(N_AXIAL):
        p = Legendre.basis(n)
        values.append((1 - points**2) * p(points))
        slopes.append((1 - points**2) * p.deriv()(points)
                      - 2 * points * p(points))
    return np.array(values).T, np.array(slopes).T


AX, AX_SLOPE = axial_basis(Z)
B = np.hstack([AX * np.cos(m * TH)[:, None] for m in range(N_ANGULAR)])
BT = np.hstack([-m * AX * np.sin(m * TH)[:, None] for m in range(N_ANGULAR)])
BZETA = np.hstack([AX_SLOPE * np.cos(m * TH)[:, None]
                   for m in range(N_ANGULAR)])
PROFILE, PROFILE_SLOPE = axial_basis(zeta)
MIDDLE = axial_basis(np.array([0.0]))[0][0]


def area_of(coeffs, offset, height):
    r, rt, rz = 1 + B @ coeffs, BT @ coeffs, BZETA @ coeffs * 2 / height
    q = r * rz + offset / height * (r * COS + rt * SIN)
    return np.sum(WEIGHT * height / 2 * np.sqrt(r**2 + rt**2 + q**2))


def relax(offset, height, volume):
    """Minimise area at fixed volume; return area, pressure, coefficients."""
    shear = offset / height
    w = WEIGHT * height / 2
    bz = BZETA * 2 / height
    mean_square = volume / (np.pi * height)
    coeffs = np.zeros(B.shape[1])
    coeffs[0] = (-4/3 + np.sqrt(16/9 - 32/15 * (1 - mean_square))) / (16/15)
    pressure = 1.0
    for _ in range(50):
        r, rt, rz = 1 + B @ coeffs, BT @ coeffs, bz @ coeffs
        q = r * rz + shear * (r * COS + rt * SIN)
        s = np.sqrt(r**2 + rt**2 + q**2)
        dq = (B * (rz + shear * COS)[:, None] + BT * (shear * SIN)[:, None]
              + bz * r[:, None])
        ds = (B * r[:, None] + BT * rt[:, None] + dq * q[:, None]) / s[:, None]
        ws = (w / s)[:, None]
        cross = B.T @ (bz * ws * q[:, None])
        hessian = (B.T @ (B * ws) + BT.T @ (BT * ws) + dq.T @ (dq * ws)
                   + cross + cross.T - ds.T @ (ds * ws))
        grad_volume = w @ (B * r[:, None])
        hessian -= pressure * (B.T @ (B * w[:, None]))
        matrix = np.block([[hessian, -grad_volume[:, None]],
                           [-grad_volume[None, :], np.zeros((1, 1))]])
        residual = np.append(-(w @ ds - pressure * grad_volume),
                             np.sum(w * r**2) / 2 - volume)
        step = np.linalg.solve(matrix, residual)
        coeffs = coeffs + step[:-1]
        pressure += step[-1]
        if np.max(np.abs(step)) < 1e-9:
            return area_of(coeffs, offset, height), pressure, coeffs
    raise RuntimeError("area minimisation did not converge")


def profile(coeffs, height):
    c = coeffs[:N_AXIAL]
    return 1 + PROFILE @ c, PROFILE_SLOPE @ c * 2 / height


def stiffness_formula(height, volume):
    radius, slope = profile(relax(0, height, volume)[2], height)
    integral = height / 2 * np.sum(weight_z * (1 + slope**2)**1.5 / radius)
    return np.pi / integral


def stiffness_direct(height, volume):
    base = relax(0, height, volume)[0]
    k1, k2 = [2 * (relax(d, height, volume)[0] - base) / d**2
              for d in (0.05, 0.1)]
    return (4 * k1 - k2) / 3


def tension(height, volume):
    _, pressure, coeffs = relax(0, height, volume)
    waist = 1 + MIDDLE @ coeffs[:N_AXIAL]
    return 2 * np.pi * waist - pressure * np.pi * waist**2


def edge_slope(coeffs, height):
    return -4 / height * np.sum(coeffs[:N_AXIAL])


# Stiffness against minimised energies for four different shapes.
h_test = 1.5
sphere_fill = 1 + h_test**2 / 6
worst_error = 0.0
for fill in (0.8, 1.0, sphere_fill, 1.5):
    vol = fill * np.pi * h_test
    direct, formula = stiffness_direct(h_test, vol), stiffness_formula(h_test, vol)
    worst_error = max(worst_error, abs(direct / formula - 1))
    assert abs(direct / formula - 1) < 3e-4
    slope_energy = (relax(0, h_test + 0.005, vol)[0]
                    - relax(0, h_test - 0.005, vol)[0]) / 0.01
    assert abs(slope_energy - tension(h_test, vol)) < 2e-3
    if fill != sphere_fill:
        top = edge_slope(relax(0, h_test, vol)[2], h_test)
        assert abs(tension(h_test, vol) / (h_test + 2 * top) / direct - 1) < 3e-3
    if fill == 1.0:
        assert abs(direct / (np.pi / h_test) - 1) < 3e-4
        assert abs(slope_energy - np.pi) < 2e-3


def sphere_stiffness(height):
    mu = height / 2 / np.sqrt(1 + height**2 / 4)
    return np.pi / (mu / (1 - mu**2) + np.arctanh(mu))


vol = sphere_fill * np.pi * h_test
assert abs(stiffness_direct(h_test, vol) / sphere_stiffness(h_test) - 1) < 3e-4
assert abs(tension(h_test, vol)) < 1e-5

# Worked example in SI units; material values are rough typical ones.
a, joint_volume, joints, pitch = 40e-6, 4.0e-13, 16, 500e-6
side, thickness, chip_density = 2e-3, 0.2e-3, 5300.0
gamma, solder_density, solder_viscosity = 0.5, 7000.0, 2e-3
air_viscosity, reflow_temperature = 3e-5, 510.0
mass = chip_density * side**2 * thickness
load = mass * g / joints
volume, load_scaled = joint_volume / a**3, load / (gamma * a)

h_sphere = brentq(lambda h: np.pi * h * (6 + h**2) / 6 - volume, 0.1, 5)
h0 = brentq(lambda h: tension(h, volume) + load_scaled,
            0.75 * h_sphere, 1.05 * h_sphere, xtol=1e-11)
k0 = stiffness_formula(h0, volume)
assert abs(stiffness_direct(h0, volume) / k0 - 1) < 3e-4
area0, pressure0, coeffs0 = relax(0, h0, volume)

# Slices sheared linearly without relaxation must be stiffer.
radius, slope = profile(coeffs0, h0)
k_shear = np.pi / h0**2 * h0 / 2 * np.sum(
    weight_z * radius / (1 + slope**2)**1.5)
shear_direct = 2 * (area_of(coeffs0, 0.02, h0) - area0) / 0.02**2
assert abs(shear_direct / k_shear - 1) < 1e-3
assert k_shear > k0

# Vertical stiffness from forces and, separately, from energies.
kz = (tension(h0 + 0.01, volume) - tension(h0 - 0.01, volume)) / 0.02
kz_energy = (relax(0, h0 + 0.02, volume)[0] + relax(0, h0 - 0.02, volume)[0]
             - 2 * area0) / 0.02**2
assert kz > 0 and abs(kz_energy / kz - 1) < 5e-3

# Contact-line pull gives lateral force and pad moment directly.
small = 0.02
c_small = relax(small, h0, volume)[2].reshape(N_ANGULAR, N_AXIAL)
angle = np.arange(64) * 2 * np.pi / 64
line_slope = small / h0 * np.cos(angle) - 4 / h0 * sum(
    c_small[m].sum() * np.cos(m * angle) for m in range(N_ANGULAR))
root = np.sqrt(1 + line_slope**2)
line_force = 2 * np.pi * np.mean(line_slope * np.cos(angle) / root)
line_moment = -2 * np.pi * np.mean(np.cos(angle) / root)
moment_per_offset = -(k0 * h0 + load_scaled) / 2
assert abs(line_force / (k0 * small) - 1) < 3e-3
assert abs(line_moment / (moment_per_offset * small) - 1) < 3e-3

# Coupled lateral and vertical motion on the minimised energy surface.
offset_max, height_span = 0.6, 0.12 * h0
offsets = np.array([0, 0.2, 0.4, 0.6])
v_grid = np.array([-1, -0.5, 0, 0.5, 1])
energies = np.array([[relax(d, h0 + height_span * v, volume)[0]
                      for v in v_grid] for d in offsets])
fit = np.linalg.solve(np.vander((offsets / offset_max)**2, increasing=True),
                      energies)
fit = np.linalg.solve(np.vander(v_grid, increasing=True), fit.T).T
fit_u, fit_v = poly.polyder(fit, axis=0), poly.polyder(fit, axis=1)


def motion(_, state):
    x, height, vx, vh = state
    u, v = (x / offset_max)**2, (height - h0) / height_span
    force_x = -poly.polyval2d(u, v, fit_u) * 2 * x / offset_max**2
    force_h = -poly.polyval2d(u, v, fit_v) / height_span - load_scaled
    return [vx, vh, force_x, force_h]


def crossing(_, state):
    return state[0]


crossing.direction = -1


def frequency_ratio(amplitude):
    """First-cycle frequency divided by the linear prediction."""
    predicted = 2 * np.pi / np.sqrt(k0)
    run = solve_ivp(motion, (0, 2.5 * predicted), [amplitude, h0, 0, 0],
                    events=crossing, rtol=1e-9, atol=1e-11)
    times = run.t_events[0]
    return predicted / (times[1] - times[0])


ratio_small, ratio_large = frequency_ratio(0.02), frequency_ratio(0.5)
assert abs(ratio_small - 1) < 2e-3

# Dimensional results and sizes of neglected effects.
k_si, h_si = gamma * k0, a * h0
omega = np.sqrt(joints * k_si / mass)
f0 = omega / (2 * np.pi)
f_sphere = np.sqrt(joints * gamma * sphere_stiffness(h_sphere) / mass) / (2*np.pi)
k_cylinder = np.pi * gamma * a / h_si
f_cylinder = np.sqrt(joints * k_cylinder / mass) / (2 * np.pi)
f_vertical = np.sqrt(joints * gamma * kz / mass) / (2 * np.pi)
force_half = (relax(0.51, h0, volume)[0] - relax(0.49, h0, volume)[0]) / 0.02
force_ratio = force_half / (0.5 * k0)

positions = (np.arange(4) - 1.5) * pitch
mean_square_position = np.mean(positions**2)
coupling = moment_per_offset * gamma * a
stiffness_matrix = joints * np.array(
    [[k_si, coupling], [coupling, gamma * kz * mean_square_position]])
inertia = mass * (side**2 + thickness**2) / 12 + mass * thickness**2 / 4
mass_matrix = np.array([[mass, mass * thickness / 2],
                        [mass * thickness / 2, inertia]])
f_rocking = np.sqrt(eigh(stiffness_matrix, mass_matrix,
                         eigvals_only=True)[0]) / (2 * np.pi)

depth = np.sqrt(2 * solder_viscosity / solder_density / omega)
wave = (1 + 1j) / depth
solder_drag = joints * np.real(solder_viscosity * np.pi * a**2 * wave
                               / np.tanh(wave * h_si))
zeta_solder = solder_drag / (2 * mass * omega)
zeta_air = air_viscosity * side**2 / h_si / (2 * mass * omega)
critical_flux = 2 * mass * omega * h_si / side**2
solder_mass_ratio = joints * solder_density * joint_volume / mass
internal_ratio = np.sqrt(gamma / (solder_density * a**3)) / omega
bond = solder_density * g * a * h_si / gamma


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Pad radius", a * 1e6, "um")
show("Joint volume", joint_volume * 1e18, "um^3")
show("Number of joints", joints)
show("Joint pitch", pitch * 1e6, "um")
show("Chip side", side * 1e3, "mm")
show("Chip thickness", thickness * 1e3, "mm")
show("GaAs density (rough)", chip_density / 1e3, "g/cm^3")
show("Solder surface tension (rough)", gamma, "N/m")
show("Liquid solder density (rough)", solder_density / 1e3, "g/cm^3")
show("Liquid solder viscosity (rough)", solder_viscosity * 1e3, "mPa s")
show("Hot air viscosity (rough)", air_viscosity * 1e3, "mPa s")
show("Reflow temperature (rough)", reflow_temperature, "K")
show("Chip mass", mass * 1e6, "mg")
show("Weight per joint", load * 1e6, "uN")
show("Cylinder pull per joint, pi gamma a", np.pi * gamma * a * 1e6, "uN")
show("Gap without weight (sphere)", h_sphere * a * 1e6, "um")
show("Sphere parameter mu", h_sphere / 2 / np.sqrt(1 + h_sphere**2 / 4))
show("Gap with weight", h_si * 1e6, "um")
show("Largest joint radius", (1 + MIDDLE @ coeffs0[:N_AXIAL]) * a * 1e6, "um")
show("Liquid pressure excess", pressure0 * gamma / a / 1e3, "kPa")
show("Lateral stiffness per joint", k_si, "N/m")
show("Sphere stiffness per joint", gamma * sphere_stiffness(h_sphere), "N/m")
show("Cylinder estimate at loaded gap", k_cylinder, "N/m")
show("Unrelaxed shear bound", gamma * k_shear, "N/m")
show("Vertical stiffness per joint", gamma * kz, "N/m")
show("Total lateral stiffness", joints * k_si, "N/m")
show("Linear restoring force at 10 um", joints * k_si * 10e-6 * 1e6, "uN")
show("Angular frequency", omega, "rad/s")
show("Natural frequency", f0, "Hz")
show("Period", 1e3 / f0, "ms")
show("Frequency from sphere formula", f_sphere, "Hz")
show("Frequency from cylinder estimate", f_cylinder, "Hz")
show("Vertical bounce frequency", f_vertical, "Hz")
show("Worst stiffness error, four test shapes", worst_error, digits=2)
show("Simulated/linear frequency, 0.8 um amplitude", ratio_small, digits=6)
show("Simulated/linear frequency, 20 um amplitude", ratio_large)
show("True/linear force at 20 um, fixed gap", force_ratio)
show("Frequency with rocking", f_rocking, "Hz")
show("Rocking frequency change", 100 * (f_rocking / f0 - 1), "%", 3)
show("Solder mass / chip mass", solder_mass_ratio, digits=3)
show("Internal capillary rate / chip rate", internal_ratio, digits=3)
show("Viscous layer depth in solder", depth * 1e6, "um", 3)
show("Damping ratio from solder (estimate)", zeta_solder, digits=2)
show("Damping ratio from air (estimate)", zeta_air, digits=2)
show("Flux viscosity for critical damping", critical_flux, "Pa s", 2)
show("Hydrostatic/capillary pressure ratio", bond, digits=2)
show("Frequency change for +10% tension", 100 * (np.sqrt(1.1) - 1), "%", 2)
print("ALL CHECKS PASSED")
```

Output:

```
Pad radius: 40 um
Joint volume: 4e+05 um^3
Number of joints: 16
Joint pitch: 500 um
Chip side: 2 mm
Chip thickness: 0.2 mm
GaAs density (rough): 5.3 g/cm^3
Solder surface tension (rough): 0.5 N/m
Liquid solder density (rough): 7 g/cm^3
Liquid solder viscosity (rough): 2 mPa s
Hot air viscosity (rough): 0.03 mPa s
Reflow temperature (rough): 510 K
Chip mass: 4.24 mg
Weight per joint: 2.599 uN
Cylinder pull per joint, pi gamma a: 62.83 uN
Gap without weight (sphere): 58.61 um
Sphere parameter mu: 0.591
Gap with weight: 58.21 um
Largest joint radius: 49.8 um
Liquid pressure excess: 20.41 kPa
Lateral stiffness per joint: 0.9856 N/m
Sphere stiffness per joint: 0.9896 N/m
Cylinder estimate at loaded gap: 1.079 N/m
Unrelaxed shear bound: 1.054 N/m
Vertical stiffness per joint: 6.686 N/m
Total lateral stiffness: 15.77 N/m
Linear restoring force at 10 um: 157.7 uN
Angular frequency: 1929 rad/s
Natural frequency: 306.9 Hz
Period: 3.258 ms
Frequency from sphere formula: 307.6 Hz
Frequency from cylinder estimate: 321.2 Hz
Vertical bounce frequency: 799.4 Hz
Worst stiffness error, four test shapes: 5e-07
Simulated/linear frequency, 0.8 um amplitude: 0.999979
Simulated/linear frequency, 20 um amplitude: 0.9781
True/linear force at 20 um, fixed gap: 0.9502
Frequency with rocking: 305.5 Hz
Rocking frequency change: -0.473 %
Solder mass / chip mass: 0.0106
Internal capillary rate / chip rate: 17.3
Viscous layer depth in solder: 17.2 um
Damping ratio from solder (estimate): 0.00057
Damping ratio from air (estimate): 0.00013
Flux viscosity for critical damping: 0.24 Pa s
Hydrostatic/capillary pressure ratio: 0.00032
Frequency change for +10% tension: 4.9 %
ALL CHECKS PASSED
```
